**Madelung energy and charge-potential relation of a random fcc alloy**

The program tests that a random alloy has a finite, negative Madelung energy when each site charge is Q = 2λnS, where S = ±1 labels the species, n is the number of unlike nearest neighbours and λ sets the charge scale. It counts charges in 4000 random 256-site cells, sums their energies by Ewald's method, and asserts agreement within five standard errors with the finite shell sum times N/(N − 1), where N = 256: −71.26 ± 0.08 against −71.27 λ²/d, where d is the neighbour distance. For the example this is −9.5 meV per atom in the infinite alloy. It also asserts the common slope of potential V against Q for both species (formula −20.24 V/e, sampled −20.20 V/e), the scatter about the lines, and a finite-size error that, apart from the factor N/(N − 1), falls as about the inverse ninth power of cell length. For species-only charges it asserts, within five standard errors, that the sampled energy matches the periodic-image estimate, which omits a smaller lattice term of relative order N^(−2/3) for N sites. A second model, with on-site stiffness a, is minimised numerically, and its charges are asserted to obey a linear relation of slope −a. A Metropolis run at 3000 K is compared with a fluctuation formula: the energy shifts are −0.234 and −0.246 meV per atom, within the asserted 30%. The remaining output sizes the on-site cost, short-range order and bond-length differences.

## Numerical verification

```python
# RESULT UNDER TEST: a random fcc alloy has a finite Madelung energy when the
# charge of a site counts its unlike neighbours, although sites are random:
#   E/site = (lam^2 sigma^2 / 2) * sum_{j != 0} (L^2)_{0j} / R_j  < 0,
# and potential and charge are linearly related.
# Symbols: S = +1 (B) or -1 (A); s = S - <S>; sigma^2 = 4x(1-x);
# charge Q_i = 2 lam n_i S_i, n_i = number of unlike nearest neighbours;
# L = lattice Laplacian (12 on site, -1 to each neighbour); M = 1/R matrix;
# G = M L. Internally length unit = neighbour distance d, charge unit = lam.
# Second model: charges minimise sum a/2 (Q - b s)^2 + Q V/2, a = stiffness.
import itertools
from collections import defaultdict
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import erfc

rng = np.random.default_rng(7)

# ---------- example parameters ----------
a_lat = 0.38e-9          # m
x_B = 0.25
lam = 0.005              # e, so 2*lam = 0.01 e per unlike neighbour
stiff_V = 20.0           # V per e
bond_eps = 0.02          # BB longer than AA by 2*eps of d; AB midway, mean d
T_anneal = 1000.0        # K
d_nn = a_lat / np.sqrt(2)
coul = const.e / (4 * np.pi * const.epsilon_0 * d_nn)   # V per e at distance d
kB = const.k / const.e                                  # eV/K
mean_S = 2 * x_B - 1
sig2 = 4 * x_B * (1 - x_B)

# ---------- lattice: integer coordinates in units of a_lat/2 ----------
nn = [v for v in itertools.product((-1, 0, 1), repeat=3)
      if sum(c * c for c in v) == 2]


def ewald(frac):
    """Zero-mean potential of a unit charge lattice, cubic cell of edge 1.
    At the origin the charge's own bare 1/r is left out."""
    frac = frac - np.round(frac)
    shifts = np.array(list(itertools.product(range(-3, 4), repeat=3)))
    dist = np.linalg.norm(frac[:, None, :] + shifts, axis=2)
    safe = np.where(dist > 1e-12, dist, 1.0)
    real = np.where(dist > 1e-12, erfc(2 * safe) / safe, -4 / np.sqrt(np.pi))
    waves = np.array([m for m in itertools.product(range(-5, 6), repeat=3)
                      if any(m)]) * 2 * np.pi
    g2 = (waves ** 2).sum(1)
    recip = np.cos(frac @ waves.T) @ (4 * np.pi / g2 * np.exp(-g2 / 16))
    return real.sum(1) + recip - np.pi / 4


def build_cell(cells):
    """Sites, index table and Ewald matrix (unit 1/d) of a cubic supercell."""
    edge = 2 * cells
    pts = np.array([p for p in itertools.product(range(edge), repeat=3)
                    if sum(p) % 2 == 0])
    table = -np.ones((edge,) * 3, dtype=int)
    table[tuple(pts.T)] = np.arange(len(pts))
    pot = ewald(pts / edge) / (edge / np.sqrt(2))
    diff = (pts[:, None, :] - pts[None, :, :]) % edge
    return pts, table, pot[table[diff[..., 0], diff[..., 1], diff[..., 2]]]


cells = 4
sites, lookup, M = build_cell(cells)
N = len(sites)
neigh = np.stack([lookup[tuple(((sites + v) % (2 * cells)).T)]
                  for v in np.array(nn)], axis=1)
adj = np.zeros((N, N))
adj[np.arange(N)[:, None], neigh] = 1

# ---------- derived side: finite shell sum on the infinite lattice ----------
lap = {v: -1 for v in nn}
lap[(0, 0, 0)] = 12
lap2 = defaultdict(int)
for u, cu in lap.items():
    for v, cv in lap.items():
        lap2[tuple(np.add(u, v).tolist())] += cu * cv
shells = defaultdict(list)
for r, c in lap2.items():
    shells[sum(k * k for k in r) // 2].append(c)
assert sum(lap2.values()) == 0
shape_sum = sum(sum(c) / np.sqrt(n) for n, c in shells.items() if n > 0)
E_formula = 0.5 * sig2 * shape_sum                      # lam^2/d per site
fin = N / (N - 1)                                       # fixed composition

# ---------- definition side: random cells, charges from counting ----------
n_samples = 4000
base = -np.ones(N, dtype=np.int8)
base[:round(x_B * N)] = 1
S = rng.permuted(np.tile(base, (n_samples, 1)), axis=1)
unlike = (S[:, neigh] != S[:, :, None]).sum(axis=2)
Q = 2.0 * unlike * S
V = Q @ M
s_all = S - mean_S
E_cfg = 0.5 * (Q * V).mean(axis=1)
E_mc, E_se = E_cfg.mean(), E_cfg.std() / np.sqrt(n_samples)
assert E_se < 0.01 * abs(E_mc)
assert abs(E_mc - fin * E_formula) < 5 * E_se
corr_0 = (Q ** 2).mean() / sig2 / fin
corr_1 = (Q * (Q @ adj)).mean() / 12 / sig2 / fin
assert abs(corr_0 / shells[0][0] - 1) < 0.01
assert abs(corr_1 / shells[1][0] - 1) < 0.01

# control: charges fixed by species alone, energy is only a cell artefact
xi = M[0, 0]
E_ind = 0.5 * (s_all * (s_all @ M)).mean(axis=1)
assert abs(E_ind.mean() - 0.5 * sig2 * xi * fin) < (
    5 * E_ind.std() / np.sqrt(n_samples))

# finite-size power for neighbour-dependent charges
kern_r = np.array(list(lap2.keys()))
kern_c = np.array(list(lap2.values()))


def cell_error(c):
    return kern_c @ ewald(kern_r / (2 * c)) / (2 * c / np.sqrt(2)) - shape_sum


power = np.log2(abs(cell_error(8) / cell_error(16)))
assert abs(power - 9) < 0.5     # higher image terms still bend the power


# ---------- charge-potential relation with counted charges ----------
def bare(r):
    dist = np.linalg.norm(r, axis=-1) / np.sqrt(2)
    return np.where(dist > 0, 1 / np.where(dist > 0, dist, 1), 0)


def G_of(r):
    r = np.atleast_2d(r)
    return 12 * bare(r) - bare(r[:, None, :] + np.array(nn)).sum(axis=1)


G0, G1 = G_of((0, 0, 0))[0], G_of((1, 1, 0))[0]
far = np.array([p for p in itertools.product(range(-12, 13), repeat=3)
                if sum(p) % 2 == 0 and sum(c * c for c in p) > 2])
far2 = (G_of(far) ** 2).sum()
scatter = np.sqrt(sig2 * far2)
slopes, res2, max_dev = {}, 0.0, 0.0
for spec in (-1, 1):
    pick = S == spec
    q, v, n_un = Q[pick], V[pick], unlike[pick]
    fit = np.polyfit(q, v, 1)
    slopes[spec] = fit[0]
    res2 += ((v - np.polyval(fit, q)) ** 2).sum()
    for n in range(13):
        sel = n_un == n
        if sel.sum() > 2000:
            line = (G0 + 12 * G1) * (spec - mean_S) - G1 * 2 * n * spec
            max_dev = max(max_dev, abs(v[sel].mean() - line))
    assert abs(slopes[spec] / -G1 - 1) < 0.01
res_mc = np.sqrt(res2 / Q.size)
assert max_dev < 0.01 * (V.max() - V.min())
assert abs(res_mc / scatter - 1) < 0.03   # fixed composition costs about 1/N
r2_line = 12 * G1 ** 2 / (12 * G1 ** 2 + far2)

# ordered L1_2 with the same charge law
S_ord = np.where((sites % 2 == 0).all(axis=1), 1, -1)
assert abs((S_ord == 1).mean() - x_B) < 1e-12
Q_ord = 2.0 * (S_ord[neigh] != S_ord[:, None]).sum(axis=1) * S_ord
E_ord = 0.5 * (Q_ord * (M @ Q_ord)).mean()

# ---------- equilibrated charges ----------
stiff = stiff_V / coul


def spectral(matrix):
    """Averages over wave vectors; the uniform mode is sent to infinity."""
    size = len(matrix)
    mk = np.linalg.eigvalsh(matrix + 1e7 / size)
    assert stiff + mk.min() > 0
    w = stiff / (stiff + mk)
    return np.array([(w ** 2).mean(), (w ** 2 * mk).mean(),
                     (stiff * (1 - w) ** 2).mean()])


avg = spectral(M)
avg_big = spectral(build_cell(6)[2])
assert np.allclose(avg, avg_big, rtol=0.01)
b = lam * np.sqrt(shells[0][0] / avg[0])                # e, equal rms charge
unit_E = 0.5 * b ** 2 * sig2 * coul                     # eV
Eeq_mad, Eeq_site = unit_E * avg[1], unit_E * avg[2]
assert Eeq_mad < 0 and Eeq_mad + Eeq_site < 0

response = stiff * np.linalg.inv(stiff * np.eye(N) + M)
Qeq = b * s_all @ response
mad_cfg = 0.5 * coul * (Qeq * (Qeq @ M)).mean(axis=1)
site_cfg = 0.5 * coul * stiff * ((Qeq - b * s_all) ** 2).mean(axis=1)
tot_cfg = mad_cfg + site_cfg
assert abs(mad_cfg.mean() - fin * Eeq_mad) < (
    5 * mad_cfg.std() / np.sqrt(n_samples))
within = explained = 0.0
for spec in (-1, 1):
    pick = S == spec
    var = Qeq[pick].var()
    r = np.corrcoef(unlike[pick], Qeq[pick])[0, 1]
    within += var * pick.sum()
    explained += r * r * var * pick.sum()
count_share = explained / within

# linear relation from minimising the energy, using energy values only
s_one = s_all[0]


def energy(p):
    q = p - p.mean(axis=-1, keepdims=True)
    return (0.5 * stiff * (q - s_one) ** 2 + 0.5 * q * (q @ M)).sum(axis=-1)


def slope_of_energy(p):
    step = 0.1 * np.eye(N)      # central difference, exact for a quadratic
    return (energy(p + step) - energy(p - step)) / 0.2


best = minimize(energy, np.zeros(N), jac=slope_of_energy, method="L-BFGS-B",
                options={"maxiter": 300, "ftol": 1e-16, "gtol": 1e-8})
q_min = best.x - best.x.mean()
v_min = M @ q_min
line_dev = 0.0
for spec in (-1, 1):
    pick = S[0] == spec
    fit = np.polyfit(q_min[pick], v_min[pick], 1)
    assert abs(fit[0] / -stiff - 1) < 1e-3
    line_dev = max(line_dev, np.abs(
        v_min[pick] - np.polyval(fit, q_min[pick])).max())
assert line_dev < 1e-3 * np.ptp(v_min)

# ---------- neglected effects ----------
J = b ** 2 * coul * M @ response                        # total energy, eV
J = 0.5 * (J + J.T)
K = b ** 2 * coul * response @ M @ response             # Madelung part, eV


def metropolis(temp, sweeps, skip=100):
    """Swap moves at fixed composition; means per site after skip sweeps."""
    s = s_all[1].copy()
    h = J @ s
    diag = np.diag(J)
    kT = kB * temp
    out = []
    for sweep in range(sweeps):
        pairs = rng.integers(0, N, size=(N, 2)).tolist()
        logs = np.log(1 - rng.random(N)).tolist()
        for (i, j), lg in zip(pairs, logs):
            delta = s[j] - s[i]
            if delta == 0:
                continue
            dE = (delta * (h[i] - h[j])
                  + 0.5 * delta ** 2 * (diag[i] + diag[j] - 2 * J[i, j]))
            if -dE / kT > lg:
                s[i] += delta
                s[j] -= delta
                h += delta * (J[i] - J[j])
        if sweep >= skip:
            out.append((0.5 * s @ h / N, 0.5 * s @ K @ s / N,
                        s @ adj @ s / (12 * N * sig2)))
    assert np.allclose(h, J @ s, atol=1e-9)
    return np.mean(out, axis=0)


# hot run against the fluctuation formula, valid to first order in 1/kT
T_hot = 3000.0
hot = metropolis(T_hot, 1200)
shift_hot = hot[0] - tot_cfg.mean()
shift_fluct = -N * tot_cfg.var() / (kB * T_hot)
assert abs(shift_hot / shift_fluct - 1) < 0.30
sro = metropolis(T_anneal, 1200)

sub = slice(0, 1000)
pair_s = s_all[sub][:, neigh] + s_all[sub][:, :, None]
change = 1 / (1 + 0.5 * bond_eps * pair_s) - 1
dE_bond = 0.5 * (Q[sub][:, :, None] * Q[sub][:, neigh] * change
                 ).sum(axis=2).mean()

# ---------- output ----------
meV = 1e3 * lam ** 2 * coul                             # lam^2/d in meV
E_main = E_formula * meV
print(f"lattice constant {a_lat*1e9:.3f} nm, d = {d_nn*1e9:.4f} nm")
print(f"x = {x_B}, sigma^2 = {sig2:.3f}, lambda = {lam} e")
print(f"potential of 1 e at distance d: {coul:.4f} V")
for n in sorted(shells):
    print(f"shell {n}: {len(shells[n])} sites, L^2 = {shells[n][0]}")
print(f"shell sum over j != 0: {shape_sum:.4f} (1/d)")
print(f"sampled L^2 on site, shell 1: {corr_0:.2f}, {corr_1:.2f}")
print(f"rms charge, random alloy: {lam*np.sqrt(156*sig2):.4f} e")
print(f"Madelung energy, formula: {E_formula:.3f} lambda^2/d per site")
print(f"same x N/(N-1), N = {N}: {fin*E_formula:.3f} lambda^2/d")
print(f"sampled, {n_samples} cells: {E_mc:.3f} +- {E_se:.3f} lambda^2/d")
print(f"MAIN random Madelung energy: {E_main:.3f} meV per atom")
hartree_eV = const.value("Hartree energy in eV")
print(f"  = {E_main/1e3/hartree_eV:.3e} hartree per atom")
print(f"ordered L1_2, same charge law: {E_ord*meV:.3f} meV per atom")
print(f"random / ordered: {E_formula/E_ord:.3f}")
art = 0.5 * 156 * sig2 * xi * fin * meV
print(f"image estimate of false energy, species-only charges, {N} sites: {art:.3f} meV")
print(f"image constant xi x cell edge: {xi*cells*np.sqrt(2):.4f}")
print(f"finite-size power, counted charges: {power:.3f}")
print(f"G_0 = {G0:.4f}, G_1 = {G1:.4f}, G_0+12G_1 = {G0+12*G1:.4f} (1/d)")
print(f"MAIN slope of V against Q, formula: {-G1*coul:.3f} V/e")
print(f"sampled slope, A: {slopes[-1]*coul:.3f} V/e")
print(f"sampled slope, B: {slopes[1]*coul:.3f} V/e")
print(f"scatter about line, formula: {scatter*lam*coul*1e3:.2f} mV")
print(f"scatter about line, sampled: {res_mc*lam*coul*1e3:.2f} mV")
print(f"share of V variance on the line, per species: {r2_line:.4f}")
print(f"equilibrated model: a = {stiff_V:.1f} V/e, b = {b:.4f} e")
print(f"  a in units of 1/d: {stiff:.4f}")
print(f"  largest deviation from line / range of V: "
      f"{line_dev/np.ptp(v_min):.1e}")
print(f"  Madelung energy: {Eeq_mad*1e3:.3f} meV per atom")
print(f"  on-site cost: {Eeq_site*1e3:.3f} meV per atom")
print(f"  total: {(Eeq_mad+Eeq_site)*1e3:.3f} meV per atom")
print(f"  charge variance per species, linear in first-shell count: {count_share:.3f}")
print(f"hot test {T_hot:.0f} K, energy shift: {shift_hot*1e3:.3f} meV")
print(f"  fluctuation formula: {shift_fluct*1e3:.3f} meV")
print(f"short-range order at {T_anneal:.0f} K, kT = {kB*T_anneal*1e3:.1f} meV")
print(f"  first-shell occupation correlation: {sro[2]:.3f}")
print(f"  Madelung energy with this order: {sro[1]*1e3:.2f} meV per atom")
print(f"  random, same cell: {mad_cfg.mean()*1e3:.2f} meV per atom")
print(f"bond-length parameter eps: {bond_eps}")
print(f"  energy change from first-shell bonds: {dE_bond*meV:.3f} meV")
print("finished without a failed check")
```

Printed output:

```
lattice constant 0.380 nm, d = 0.2687 nm
x = 0.25, sigma^2 = 0.750, lambda = 0.005 e
potential of 1 e at distance d: 5.3590 V
shell 0: 1 sites, L^2 = 156
shell 1: 12 sites, L^2 = -20
shell 2: 6 sites, L^2 = 4
shell 3: 24 sites, L^2 = 2
shell 4: 12 sites, L^2 = 1
shell sum over j != 0: -189.3166 (1/d)
sampled L^2 on site, shell 1: 155.98, -20.00
rms charge, random alloy: 0.0541 e
Madelung energy, formula: -70.994 lambda^2/d per site
same x N/(N-1), N = 256: -71.272 lambda^2/d
sampled, 4000 cells: -71.255 +- 0.080 lambda^2/d
MAIN random Madelung energy: -9.511 meV per atom
  = -3.495e-04 hartree per atom
ordered L1_2, same charge law: -20.506 meV per atom
random / ordered: 0.464
image estimate of false energy, species-only charges, 256 sites: -3.946 meV
image constant xi x cell edge: -2.8373
finite-size power, counted charges: 9.060
G_0 = -12.0000, G_1 = 3.7764, G_0+12G_1 = 33.3166 (1/d)
MAIN slope of V against Q, formula: -20.238 V/e
sampled slope, A: -20.197 V/e
sampled slope, B: -20.200 V/e
scatter about line, formula: 22.49 mV
scatter about line, sampled: 22.42 mV
share of V variance on the line, per species: 0.9945
equilibrated model: a = 20.0 V/e, b = 0.0439 e
  a in units of 1/d: 3.7320
  largest deviation from line / range of V: 1.2e-09
  Madelung energy: -9.500 meV per atom
  on-site cost: 4.177 meV per atom
  total: -5.323 meV per atom
  charge variance per species, linear in first-shell count: 0.989
hot test 3000 K, energy shift: -0.234 meV
  fluctuation formula: -0.246 meV
short-range order at 1000 K, kT = 86.2 meV
  first-shell occupation correlation: -0.035
  Madelung energy with this order: -10.33 meV per atom
  random, same cell: -9.53 meV per atom
bond-length parameter eps: 0.02
  energy change from first-shell bonds: 0.155 meV
finished without a failed check
```
